# Image Polarisation and the Oxide Quasiparticle Gap near Silicon: a program that tests the result

```python
"""Image-polarisation narrowing of an oxide quasiparticle gap near silicon.

Result under test: a charge in an oxide (permittivity EPS_OX) at distance z
from silicon (EPS_SI) has image energy W = r e^2/(4 EPS_OX z), where
r = (EPS_OX-EPS_SI)/(EPS_OX+EPS_SI). Electron and hole share the same W, so
the gap changes by 2W: about -0.09 eV at z = 1 nm for permittivities 4 and 12.
Lengths are in nm, energies in eV; COUL = e^2/(4 pi eps0) in eV nm.
The independent check is a finite-difference solution of Poisson's equation
for each wave number q parallel to the interface.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solveh_banded

COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
HB2_2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # eV nm^2
EPS_OX, EPS_SI = 4.0, 12.0
Z0 = 1.0


def contrast(eps_here, eps_there):
    return (eps_here - eps_there) / (eps_here + eps_there)


def image_energy(z, eps_ox=EPS_OX, eps_si=EPS_SI):
    return COUL * contrast(eps_ox, eps_si) / (4 * eps_ox * z)


# ---------- finite-difference Poisson solver (no image charges) ----------
def mode_potential(q, eps, screen, h, source):
    """Solve -(eps f')' + eps (q^2+screen) f = 4 pi delta, open ends."""
    kappa = np.sqrt(q * q + screen)
    local = eps / h + eps * kappa**2 * h / 2
    diag = np.zeros(len(eps) + 1)
    diag[:-1] += local
    diag[1:] += local
    diag[0] += eps[0] * kappa[0]
    diag[-1] += eps[-1] * kappa[-1]
    band = np.zeros((2, len(diag)))
    band[0, 1:] = -eps / h
    band[1] = diag
    rhs = np.zeros(len(diag))
    rhs[source] = 4 * np.pi
    return solveh_banded(band, rhs)


def fd_induced(layers, position, near, h=0.0025, screen_first=0.0):
    """Charge times induced potential (2W), and force, for a charge in the oxide.

    layers: (thickness, permittivity) from left to right;
    position: charge position from the left end; near: nearest interface.
    """
    counts = [int(round(t / h)) for t, _ in layers]
    eps = np.concatenate([np.full(n, e) for n, (_, e) in zip(counts, layers)])
    screen = np.zeros(len(eps))
    screen[:counts[0]] = screen_first
    source = int(round(position / h))
    x, w = np.polynomial.legendre.leggauss(80)
    qmax = 12 / near
    potential = force = 0.0
    for q, weight in zip(qmax * (x + 1) / 2, qmax * w / 2):
        diff = (mode_potential(q, eps, screen, h, source)
                - mode_potential(q, np.full(len(eps), EPS_OX),
                                 np.zeros(len(eps)), h, source))
        measure = weight * q / (2 * np.pi)
        potential += measure * diff[source]
        force -= measure * (diff[source + 1] - diff[source - 1]) / (2 * h)
    return COUL * potential, COUL * force


# ---------- single interface: potential, transmission, work ----------
phi_fd, force_fd = fd_induced([(1, EPS_SI), (2, EPS_OX)], 2.0, Z0)
W0 = image_energy(Z0)
gap_change = 2 * W0
assert abs(phi_fd / gap_change - 1) < 2e-3

h_test, q_test = 0.0025, 1.0
eps_test = np.concatenate([np.full(400, EPS_SI), np.full(800, EPS_OX)])
mode = mode_potential(q_test, eps_test, np.zeros(1200), h_test, 800)
transmitted = 4 * np.pi / (q_test * (EPS_OX + EPS_SI)) * np.exp(-1.5 * q_test)
assert abs(mode[200] / transmitted - 1) < 1e-3

# Work against the force from infinity, with u = 1/z.
nodes, weights = np.polynomial.legendre.leggauss(4)
work_fd = 0.0
for u, weight in zip((nodes + 1) / (2 * Z0), weights / (2 * Z0)):
    z = 1 / u
    _, force = fd_induced([(z, EPS_SI), (2 * z, EPS_OX)], 2 * z, z, h=z / 400)
    work_fd += weight * force / u**2
assert abs(work_fd / W0 - 1) < 3e-3
assert abs(-gap_change - 0.09) < 0.005

# ---------- COHSEX shifts on a dimerised insulating chain ----------
sites = 200
z_site = 0.15 * np.arange(1, sites + 1)
hops = np.where(np.arange(sites - 1) % 2 == 0, -3.0, -1.0)
levels, states = np.linalg.eigh(np.diag(hops, 1) + np.diag(hops, -1))
occupied = states[:, :sites // 2]
projector = occupied @ occupied.T
delta_w = (COUL * contrast(EPS_OX, EPS_SI) / EPS_OX
           / (z_site[:, None] + z_site[None, :]))
sigma = -projector * delta_w + 0.5 * np.diag(np.diag(delta_w))
envelope = np.exp(-(z_site - Z0)**2 / (4 * 0.2**2))
cell_sign = (-1.0)**(np.arange(sites) // 2)
inner_sign = (-1.0)**np.arange(sites)
valence = projector @ (envelope * cell_sign)
trial = envelope * cell_sign * inner_sign
conduction = trial - projector @ trial
valence /= np.linalg.norm(valence)
conduction /= np.linalg.norm(conduction)
shift_v = valence @ sigma @ valence
shift_c = conduction @ sigma @ conduction
classic_v = -0.5 * valence**2 @ np.diag(delta_w)
classic_c = 0.5 * conduction**2 @ np.diag(delta_w)
assert shift_v > 0 > shift_c
assert abs(shift_v / classic_v - 1) < 0.03
assert abs(shift_c / classic_c - 1) < 0.03


# ---------- layered stacks ----------
def layered_gap_change(z_left, left, z_right=None, right=None):
    """left, right: reflection factors as functions of q."""
    def integrand(q):
        a = left(q) * np.exp(-2 * q * z_left)
        b = right(q) * np.exp(-2 * q * z_right) if right else 0.0
        return (a + b + 2 * a * b) / (1 - a * b)
    near = min(z_left, z_right) if right else z_left
    return COUL / EPS_OX * quad(integrand, 0, 20 / near, limit=200)[0]


EPS_IL, T_IL, T_TOTAL = 2.1, 0.5, 3.0
EPS_METAL = 1e6           # numerical stand-in for a perfect conductor


def bare_silicon(q):
    return contrast(EPS_OX, EPS_SI)


def metal(q):
    return -1.0


def covered_silicon(q):
    a, b = contrast(EPS_OX, EPS_IL), contrast(EPS_IL, EPS_SI)
    x = b * np.exp(-2 * q * T_IL)
    return (a + x) / (1 + a * x)


TEMPERATURE, CARRIERS = 300.0, 1e19                    # K, cm^-3
kT = sc.k * TEMPERATURE / sc.e
inverse_debye_sq = 4 * np.pi * COUL * CARRIERS * 1e-21 / (EPS_SI * kT)


def doped_silicon(q):
    kappa = np.sqrt(q * q + inverse_debye_sq)
    return ((EPS_OX * q - EPS_SI * kappa) / (EPS_OX * q + EPS_SI * kappa))


z_gate = T_TOTAL - Z0
gate = layered_gap_change(Z0, bare_silicon, z_gate, metal)
interlayer = layered_gap_change(Z0 - T_IL, covered_silicon)
full_stack = layered_gap_change(Z0 - T_IL, covered_silicon, z_gate, metal)
carriers = layered_gap_change(Z0, doped_silicon)

gate_fd = fd_induced([(1, EPS_SI), (3, EPS_OX), (0.1, EPS_METAL)], 2, Z0)[0]
inter_fd = fd_induced([(1, EPS_SI), (T_IL, EPS_IL), (2.5, EPS_OX)],
                      2, Z0 - T_IL)[0]
full_fd = fd_induced([(1, EPS_SI), (T_IL, EPS_IL), (2.5, EPS_OX),
                      (0.1, EPS_METAL)], 2, Z0 - T_IL)[0]
carriers_fd = fd_induced([(1, EPS_SI), (2, EPS_OX)], 2, Z0,
                         screen_first=inverse_debye_sq)[0]
for formula, numerical in ((gate, gate_fd), (interlayer, inter_fd),
                           (full_stack, full_fd), (carriers, carriers_fd)):
    assert abs(formula - numerical) < 4e-4   # grid error, in eV

# ---------- other neglected effects ----------
EPS_IONIC, EPS_OTHER = 20.0, 5.0
ionic = 2 * image_energy(Z0, eps_ox=EPS_IONIC)
other = 2 * image_energy(Z0, eps_ox=EPS_OTHER)
silica = 2 * image_energy(Z0, eps_ox=EPS_IL)
assert ionic > 0 > other
recoil = HB2_2M / (2 * Z0)**2
SPREAD = 0.3
confinement = HB2_2M / (4 * SPREAD**2)
BARRIER, TUNNEL_MASS = 1.5, 0.2
decay = np.sqrt(TUNNEL_MASS * BARRIER / HB2_2M)
tail = np.exp(-2 * decay * Z0)
ROUGH_GAP = 6.0

# ---------- output ----------
print(f"oxide, silicon electronic permittivity: {EPS_OX:.0f}, {EPS_SI:.0f}")
print(f"e^2/(4 pi eps0): {COUL:.4f} eV nm")
print(f"image charge / carrier charge: {contrast(EPS_OX, EPS_SI):.3f}")
print(f"distance: {Z0:.1f} nm = {10 * Z0:.0f} angstrom")
print(f"image energy W: {W0:.4f} eV")
print(f"conduction edge shift: {W0:+.4f} eV")
print(f"valence edge shift: {-W0:+.4f} eV")
print(f"gap change, formula: {gap_change:.4f} eV")
print(f"gap change, Poisson grid: {phi_fd:.4f} eV")
print(f"W from work integral on grid: {work_fd:.4f} eV")
print(f"image force as a field: {abs(force_fd) * 10:.3f} MV/cm")
for z in (0.5, 2.0, 3.0):
    print(f"gap change at {z:.1f} nm: {2 * image_energy(z):.4f} eV")
print(f"COHSEX chain, valence shift: {shift_v:+.4f} eV")
print(f"  packet-averaged classical value: {classic_v:+.4f} eV")
print(f"COHSEX chain, conduction shift: {shift_c:+.4f} eV")
print(f"  packet-averaged classical value: {classic_c:+.4f} eV")
print("Neglected effects, gap change at the same point:")
print(f"metal gate, oxide {T_TOTAL:.1f} nm thick: {gate:.4f} eV")
print(f"SiO2 interlayer {T_IL:.1f} nm, permittivity {EPS_IL:.1f}: "
      f"{interlayer:.4f} eV")
print(f"interlayer and gate, {T_TOTAL:.1f} nm in all: {full_stack:.4f} eV")
print(f"classical linear Debye estimate, silicon carriers {CARRIERS:.0e} cm^-3, {TEMPERATURE:.0f} K: "
      f"{carriers:.4f} eV")
print(f"  Debye length: {inverse_debye_sq**-0.5:.2f} nm")
print(f"image plane 0.1 nm nearer: {2 * image_energy(Z0 - 0.1):.4f} eV")
print(f"image plane 0.1 nm farther: {2 * image_energy(Z0 + 0.1):.4f} eV")
print(f"oxide permittivity {EPS_OTHER:.0f}: {other:.4f} eV")
print(f"SiO2 as the oxide, permittivity {EPS_IL:.1f}: {silica:.4f} eV")
print(f"ions follow, oxide permittivity {EPS_IONIC:.0f}: {ionic:+.4f} eV")
print("Other scales:")
print(f"recoil energy at q = 1/(2z), free mass: {recoil:.4f} eV")
print(f"confinement, rms width {SPREAD:.1f} nm, free mass: "
      f"{confinement:.3f} eV")
print(f"tunnel barrier {BARRIER:.1f} eV, mass {TUNNEL_MASS:.1f} m_e")
print(f"  silicon-state density left at {Z0:.0f} nm: {100 * tail:.2f} percent")
print(f"thermal energy at {TEMPERATURE:.0f} K: {kT:.4f} eV")
print(f"narrowing / rough oxide gap of {ROUGH_GAP:.0f} eV: "
      f"{-100 * gap_change / ROUGH_GAP:.1f} percent")
print("all tests passed")
```

Output:

```
oxide, silicon electronic permittivity: 4, 12
e^2/(4 pi eps0): 1.4400 eV nm
image charge / carrier charge: -0.500
distance: 1.0 nm = 10 angstrom
image energy W: -0.0450 eV
conduction edge shift: -0.0450 eV
valence edge shift: +0.0450 eV
gap change, formula: -0.0900 eV
gap change, Poisson grid: -0.0900 eV
W from work integral on grid: -0.0450 eV
image force as a field: 0.450 MV/cm
gap change at 0.5 nm: -0.1800 eV
gap change at 2.0 nm: -0.0450 eV
gap change at 3.0 nm: -0.0300 eV
COHSEX chain, valence shift: +0.0474 eV
  packet-averaged classical value: +0.0487 eV
COHSEX chain, conduction shift: -0.0474 eV
  packet-averaged classical value: -0.0487 eV
Neglected effects, gap change at the same point:
metal gate, oxide 3.0 nm thick: -0.1402 eV
SiO2 interlayer 0.5 nm, permittivity 2.1: -0.0219 eV
interlayer and gate, 3.0 nm in all: -0.0803 eV
classical linear Debye estimate, silicon carriers 1e+19 cm^-3, 300 K: -0.1366 eV
  Debye length: 1.31 nm
image plane 0.1 nm nearer: -0.1000 eV
image plane 0.1 nm farther: -0.0818 eV
oxide permittivity 5: -0.0593 eV
SiO2 as the oxide, permittivity 2.1: -0.2407 eV
ions follow, oxide permittivity 20: +0.0090 eV
Other scales:
recoil energy at q = 1/(2z), free mass: 0.0095 eV
confinement, rms width 0.3 nm, free mass: 0.106 eV
tunnel barrier 1.5 eV, mass 0.2 m_e
  silicon-state density left at 1 nm: 0.37 percent
thermal energy at 300 K: 0.0259 eV
narrowing / rough oxide gap of 6 eV: 1.5 percent
all tests passed
```
